# Exact and Mean-Field Currents Through Two Traps in Series: test program

```python
"""Two-trap exclusion chain: exact current 2/5, mean field (3-sqrt(5))/2.

Result under test: with unit injection, forward-hop and extraction rates,
the exact steady electron current is 0.400 and the factorized one 0.382.
Symbols: a, k, b = injection, hop and extraction rates; n1, n2 = trap
occupations (0 or 1); J = current; C = covariance of n1 and n2.
The device example uses rough HfO2-like parameters and SI units internally.
"""
import itertools
import random
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp


def solve_chain(a, k, b, drop=np.inf, repulsion=0.0, skip=0.0):
    """Steady probabilities [00,01,10,11] and net current to the right.

    drop = energy lost per gap / kT; repulsion = pair energy / kT;
    skip = rate of a move that passes over one trap.
    """
    generator = np.zeros((4, 4))
    exit_flux = np.zeros(4)

    def add_move(old, new, rate, gaps, exits):
        s, t = 2 * old[0] + old[1], 2 * new[0] + new[1]
        change = repulsion * (new[0] * new[1] - old[0] * old[1])
        forward = rate * np.exp(-change / 2)
        reverse = rate * np.exp(change / 2 - gaps * drop)
        generator[t, s] += forward
        generator[s, t] += reverse
        exit_flux[s] += exits * forward
        exit_flux[t] -= exits * reverse

    for n1, n2 in itertools.product((0, 1), repeat=2):
        if n1 == 0:
            add_move((n1, n2), (1, n2), a, 1, 0)
        if n1 == 1 and n2 == 0:
            add_move((n1, n2), (0, 1), k, 1, 0)
        if n2 == 1:
            add_move((n1, n2), (n1, 0), b, 1, 1)
        if skip > 0 and n2 == 0:
            add_move((n1, n2), (n1, 1), skip, 2, 0)
        if skip > 0 and n1 == 1:
            add_move((n1, n2), (0, n2), skip, 2, 1)
    generator -= np.diag(generator.sum(axis=0))
    system = np.vstack((generator, np.ones(4)))
    p = np.linalg.lstsq(system, np.array([0, 0, 0, 0, 1.0]), rcond=None)[0]
    return p, float(exit_flux @ p)


def exact_formula(a, k, b):
    return a*b*k*(a+b) / (k*(a*a + a*b + b*b) + a*b*(a+b))


def mean_field_formula(a, k, b):
    s = 1 + k/a + k/b
    return a*b*(s - np.sqrt(s*s - 4*k*k/(a*b))) / (2*k)


def mean_field_by_time(a, k, b, start):
    def change(_, n):
        hop = k*n[0]*(1-n[1])
        return [a*(1-n[0])-hop, hop-b*n[1]]
    run = solve_ivp(change, (0, 100), start, method="LSODA",
                    rtol=1e-10, atol=1e-12)
    return b * run.y[1, -1]


def covariance(p):
    return p[3] - (p[2]+p[3])*(p[1]+p[3])


# Exact and mean-field currents for unit rates
p, j_exact = solve_chain(1, 1, 1)
n1, n2 = p[2]+p[3], p[1]+p[3]
c_unit = covariance(p)
j_mean = mean_field_by_time(1, 1, 1, [0.0, 0.0])
assert np.allclose(p, [1/5, 1/5, 2/5, 1/5], atol=1e-12)
assert abs(j_exact - 2/5) < 1e-12
assert abs((1-n1) - j_exact) < 1e-12 and abs(p[2] - j_exact) < 1e-12
assert abs(j_mean - (3-np.sqrt(5))/2) < 1e-7
assert abs(c_unit + 1/25) < 1e-12
gap_formula = -c_unit/(3-j_exact-j_mean)
assert abs((j_exact-j_mean) - gap_formula) < 1e-7

# General formulas, stability of mean field and sign of its error
for a, k, b in [(1, 1, 1), (2, 1, 1), (0.5, 0.7, 2), (1, 3, 1),
                (0.6, 4, 1.4), (1, 2, 1), (0.7, 2, 1.3)]:
    prob, current = solve_chain(a, k, b)
    assert abs(current - exact_formula(a, k, b)) < 1e-11
    assert abs(covariance(prob) - prob[1]**2*(1-(a+b)/k)) < 1e-11
    for start in ([0.0, 0.0], [1.0, 1.0], [0.0, 1.0]):
        factorized = mean_field_by_time(a, k, b, start)
        assert abs(factorized - mean_field_formula(a, k, b)) < 1e-7
    if abs(a+b-k) < 1e-12:
        assert abs(current-factorized) < 1e-7
    else:
        assert (current-factorized)*(a+b-k) > 0

# Stochastic electron count made directly from the exclusion rules
rng = random.Random(271)
left, right, elapsed, extracted = 0, 0, 0.0, 0
for event in range(300000):
    moves = []
    if not left:
        moves.append("enter")
    if left and not right:
        moves.append("hop")
    if right:
        moves.append("leave")
    elapsed += rng.expovariate(len(moves))
    move = rng.choice(moves)
    if move == "enter":
        left = 1
    elif move == "hop":
        left, right = 0, 1
    else:
        right = 0
        extracted += 1
j_count = extracted/elapsed
# Tolerance is several standard errors for about 100000 extracted electrons.
assert abs(j_count-j_exact) < 0.006

# At zero bias the extended model must have Boltzmann weights and no current
p_eq, j_eq = solve_chain(1.3, 0.8, 1.7, drop=0, repulsion=1.2, skip=0.2)
boltzmann = np.array([1, 1, 1, np.exp(-1.2)])
assert abs(j_eq) < 1e-12
assert np.allclose(p_eq, boltzmann/boltzmann.sum(), atol=1e-12)

# Rough HfO2-like device inputs
e, hbar, m0 = const.e, const.hbar, const.m_e
gap, field, depth_ev = 2e-9, 1e8, 2.0
mass_ratio, prefactor = 0.15, 1e10
temperature, hot_temperature = 300.0, 400.0
path_density = 1e15
eps_static, eps_fast = 20.0, 4.0
fermi_ev, breakdown_field = 3.0, 4e8
attempt_rate, displacement = 1e13, 0.1e-9
film = 3*gap
bias = field*film


def wkb_exponent(length, height_ev):
    end = height_ev-field*length
    scale = 4*np.sqrt(2*mass_ratio*m0*e)/(3*hbar*field)
    return scale*(height_ev**1.5-end**1.5)


def kappa(x, height_ev):
    return np.sqrt(2*mass_ratio*m0*e*(height_ev-field*x))/hbar


for length in (gap, 2*gap, film):
    numeric = 2*length*quad(lambda u: kappa(u*length, depth_ev), 0, 1)[0]
    assert abs(numeric-wkb_exponent(length, depth_ev)) < 1e-8

exponent = wkb_exponent(gap, depth_ev)
gamma = prefactor*np.exp(-exponent)
path_exact = e*gamma*j_exact
path_mean = e*gamma*j_mean
hopping_density = path_density*path_exact

# Corrections to the chain, all currents expressed in units of gamma
thermal = const.k*temperature/e
hot_thermal = const.k*hot_temperature/e
drop_ev = field*gap
j_back = solve_chain(1, 1, 1, drop=drop_ev/thermal)[1]
j_back_hot = solve_chain(1, 1, 1, drop=drop_ev/hot_thermal)[1]
pair_static = e/(4*np.pi*const.epsilon_0*eps_static*gap)
pair_fast = e/(4*np.pi*const.epsilon_0*eps_fast*gap)
p_static, j_static = solve_chain(1, 1, 1, drop_ev/thermal,
                                pair_static/thermal)
p_fast, j_fast = solve_chain(1, 1, 1, drop_ev/thermal,
                            pair_fast/thermal)
skip_ratio = np.exp(-wkb_exponent(2*gap, depth_ev)+exponent)
j_skip = solve_chain(1, 1, 1, skip=skip_ratio)[1]
j_spin = solve_chain(2, 1, 1)[1]


def displaced_currents(shift):
    rates = [np.exp(exponent-wkb_exponent(length, depth_ev))
             for length in (gap+shift, gap-shift, gap)]
    return rates, solve_chain(*rates)[1], mean_field_formula(*rates)


rates_right, j_right, mf_right = displaced_currents(displacement)
rates_left, j_left, mf_left = displaced_currents(-displacement)

# Direct film tunnelling at zero temperature, with free-electron electrodes
def transmission(energy_ev):
    return np.exp(-wkb_exponent(film, depth_ev-energy_ev))


supply_integral = quad(lambda x: min(-x, bias)*transmission(x),
                       -fermi_ev, 0, points=[-bias],
                       epsabs=0, epsrel=1e-9)[0]
direct_density = m0*e**3/(2*np.pi**2*hbar**3)*supply_integral

# Independent integration over total energy and direction of motion
nodes, weights = np.polynomial.legendre.leggauss(80)
kinetic = fermi_ev-bias/2+bias*nodes/2
cosine = (nodes+1)/2
angle_part = np.array([
    np.sum(weights/2*cosine*transmission(x*cosine**2-fermi_ev))
    for x in kinetic])
wave_squared = 2*m0*e*kinetic/hbar**2
state_sum = e*e/(2*np.pi**2*hbar)*np.sum(
    weights*bias/2*wave_squared*angle_part)
assert abs(state_sum/direct_density-1) < 1e-6

# Field-assisted thermal emission and charge stored in the traps
lowering = np.sqrt(e*field/(np.pi*const.epsilon_0*eps_fast))
radius = np.linspace(0.1e-9, 20e-9, 200001)
potential = -e/(4*np.pi*const.epsilon_0*eps_fast*radius)-field*radius
assert abs(-potential.max()-lowering) < 1e-6
emission = attempt_rate*np.exp(-(depth_ev-lowering)/hot_thermal)
charge_field = e*path_density*(n1+n2)/(const.epsilon_0*eps_static)

print("UNIT-RATE CHAIN (currents in units of the common rate)")
print(f"P00, P01, P10, P11: {p[0]:.3f}, {p[1]:.3f}, {p[2]:.3f}, {p[3]:.3f}")
print(f"mean occupations n1, n2: {n1:.3f}, {n2:.3f}")
print(f"exact current: {j_exact:.6f}")
print(f"mean-field current: {j_mean:.6f}")
print(f"stochastic count current: {j_count:.4f}")
print(f"covariance C: {c_unit:.6f}")
print(f"factorized hop at exact occupations: {n1*(1-n2):.6f}")
print(f"exact minus mean field: {j_exact-j_mean:.6f}")
print(f"mean-field relative error: {100*(j_mean/j_exact-1):.2f} %")
for k in (2, 3):
    print(f"a=b=1, k={k}: exact {solve_chain(1,k,1)[1]:.6f}, "
          f"mean field {mean_field_by_time(1,k,1,[0,0]):.6f}")
print("ROUGH HfO2-LIKE INPUTS")
print(f"gap, film thickness: {gap*1e9:.1f}, {film*1e9:.1f} nm")
print(f"field: {field/1e8:.1f} MV/cm; bias: {bias:.2f} V")
print(f"trap depth and barrier: {depth_ev:.1f} eV")
print(f"tunnelling mass: {mass_ratio:.2f} electron masses")
print(f"effective rate prefactor: {prefactor:.1e} s^-1")
print(f"temperatures: {temperature:.0f}, {hot_temperature:.0f} K")
print(f"path density: {path_density/1e4:.1e} cm^-2")
print(f"relative permittivities: {eps_static:.0f}, {eps_fast:.0f}")
print(f"electrode Fermi energy: {fermi_ev:.1f} eV")
print("DEVICE RESULTS")
print(f"WKB exponent for one gap: {exponent:.3f}")
print(f"common rate: {gamma:.3e} s^-1")
print(f"exact current per path: {path_exact*1e15:.2f} fA")
print(f"mean-field current per path: {path_mean*1e15:.2f} fA")
print(f"exact hopping current density: {hopping_density/1e4:.3e} A/cm2")
print("NEGLECTED EFFECTS (J in units of the common rate)")
print(f"energy drop per gap: {drop_ev:.3f} eV")
print(f"J with reverse hops, 300 K: {j_back:.6f}")
print(f"J with reverse hops, 400 K: {j_back_hot:.6f}")
print(f"pair energy, static screening: {pair_static:.4f} eV")
print(f"J and P11, static screening: {j_static:.4f}, {p_static[3]:.4f}")
print(f"pair energy, fast screening: {pair_fast:.4f} eV")
print(f"J and P11, fast screening: {j_fast:.4f}, {p_fast[3]:.4f}")
print(f"skip rate / common rate: {skip_ratio:.2e}; J: {j_skip:.6f}")
print(f"J with two spin choices at injection: {j_spin:.4f}")
print(f"trap-1 displacement: {displacement*1e9:.1f} nm")
print("right shift, relative a,k,b: "
      + ", ".join(f"{x:.3f}" for x in rates_right))
print(f"right shift, exact and mean-field J: {j_right:.4f}, {mf_right:.4f}")
print("left shift, relative a,k,b: "
      + ", ".join(f"{x:.3f}" for x in rates_left))
print(f"left shift, exact and mean-field J: {j_left:.4f}, {mf_left:.4f}")
print(f"direct tunnelling density: {direct_density/1e4:.3e} A/cm2")
print(f"direct / hopping density: {direct_density/hopping_density:.2e}")
print(f"thermal-emission attempt rate: {attempt_rate:.1e} s^-1")
print(f"field lowering of emission barrier: {lowering:.3f} eV")
print(f"thermal emission at 400 K: {emission:.2e} s^-1")
print(f"trapped-charge field scale: {charge_field/1e8:.4f} MV/cm")
print(f"rough breakdown field: {breakdown_field/1e8:.1f} MV/cm")
print(f"applied / breakdown field: {field/breakdown_field:.2f}")
print("PASS")
```

Output:

```
UNIT-RATE CHAIN (currents in units of the common rate)
P00, P01, P10, P11: 0.200, 0.200, 0.400, 0.200
mean occupations n1, n2: 0.600, 0.400
exact current: 0.400000
mean-field current: 0.381966
stochastic count current: 0.3985
covariance C: -0.040000
factorized hop at exact occupations: 0.360000
exact minus mean field: 0.018034
mean-field relative error: -4.51 %
a=b=1, k=2: exact 0.500000, mean field 0.500000
a=b=1, k=3: exact 0.545455, mean field 0.565741
ROUGH HfO2-LIKE INPUTS
gap, film thickness: 2.0, 6.0 nm
field: 1.0 MV/cm; bias: 0.60 V
trap depth and barrier: 2.0 eV
tunnelling mass: 0.15 electron masses
effective rate prefactor: 1.0e+10 s^-1
temperatures: 300, 400 K
path density: 1.0e+11 cm^-2
relative permittivities: 20, 4
electrode Fermi energy: 3.0 eV
DEVICE RESULTS
WKB exponent for one gap: 10.939
common rate: 1.776e+05 s^-1
exact current per path: 11.38 fA
mean-field current per path: 10.87 fA
exact hopping current density: 1.138e-03 A/cm2
NEGLECTED EFFECTS (J in units of the common rate)
energy drop per gap: 0.200 eV
J with reverse hops, 300 K: 0.399790
J with reverse hops, 400 K: 0.398552
pair energy, static screening: 0.0360 eV
J and P11, static screening: 0.3997, 0.0663
pair energy, fast screening: 0.1800 eV
J and P11, fast screening: 0.3398, 0.0003
skip rate / common rate: 3.21e-05; J: 0.400026
J with two spin choices at injection: 0.4615
trap-1 displacement: 0.1 nm
right shift, relative a,k,b: 0.588, 1.704, 1.000
right shift, exact and mean-field J: 0.3761, 0.3780
left shift, relative a,k,b: 1.704, 0.588, 1.000
left shift, exact and mean-field J: 0.3426, 0.3227
direct tunnelling density: 7.206e-06 A/cm2
direct / hopping density: 6.33e-03
thermal-emission attempt rate: 1.0e+13 s^-1
field lowering of emission barrier: 0.379 eV
thermal emission at 400 K: 3.82e-08 s^-1
trapped-charge field scale: 0.0090 MV/cm
rough breakdown field: 4.0 MV/cm
applied / breakdown field: 0.25
PASS
```
